# Breaking an interface Si–H bond from every vibrational level

Energetic carriers in a silicon transistor can break Si–H bonds at the Si/SiO\(_2\) interface. Model one bond mode as an oscillator with bound levels \(E_n=n\hbar\omega\), \(n=0,\dots,N\), measured from the ground level. The barrier \(E_B\) is measured from the same level, and \(N\) is the largest integer with \(E_N<E_B\). Carriers strike the bond with flux \(F(E)\) per unit energy, where \(E\) is kinetic energy in a parabolic band, and \(J=\int_0^\infty F\,dE\).

The levels are treated as incoherent, the stress is constant, and released hydrogen does not return. Vibrational steps change \(n\) by one, with coupling linear in the displacement. The lattice temperature is \(T\).

## (a) What are the level populations when no bond breaks?

**Solution.** For linear coupling, the squared matrix element between \(n\) and \(n+1\) is proportional to \(n+1\). The upward rate from \(n\) is therefore \((n+1)u\), and the downward rate from \(n+1\) is \((n+1)d\). Phonons and carriers both contribute:

\[
u=\gamma n_B+S_{\rm up},\qquad d=\gamma(n_B+1)+S_{\rm down},\qquad n_B=\frac1{e^{\hbar\omega/kT}-1},
\]

where \(1/\gamma\) is the low-temperature lifetime of level 1 without carriers.

Reciprocity links the carrier cross-sections for the two directions. Since the squared wave number is proportional to \(E\),

\[
E\,\sigma_{\rm up}(E)=(E-\hbar\omega)\,\sigma_{\rm down}(E-\hbar\omega).
\]

Taking \(\sigma_{\rm down}=\sigma_v\), a constant, gives \(\sigma_{\rm up}=\sigma_v(1-\hbar\omega/E)\) for \(E>\hbar\omega\), so

\[
S_{\rm up}=\sigma_v\int_{\hbar\omega}^{\infty}F(E)\left(1-\frac{\hbar\omega}{E}\right)dE,\qquad S_{\rm down}=\sigma_vJ .
\]

Hence \(S_{\rm up}<S_{\rm down}\) and \(u<d\).

In the steady state, adding the balance equations of levels 0 to \(n\) leaves only the net flow from \(n\) to \(n+1\), which must vanish:

\[
(n+1)uP_n=(n+1)dP_{n+1}.
\]

The factors \(n+1\) cancel, and normalization gives

\[
P_n=\frac{r^n}{\sum_{m=0}^{N}r^m},\qquad r=\frac ud .
\]

As a limiting case, let the carriers be Maxwellian at the lattice temperature, \(F\propto Ee^{-E/kT}\). Shifting the integration variable by \(\hbar\omega\) gives \(S_{\rm up}=e^{-\hbar\omega/kT}S_{\rm down}\). The phonon rates have the same ratio, so \(r=e^{-\hbar\omega/kT}\), as equilibrium requires.

## (b) What is the total dissociation rate?

**Solution.** A bond in level \(n\) already holds \(E_n\). One carrier need supply only the remaining barrier

\[
W_n=E_B-E_n .
\]

Energy conservation fixes this threshold but not the cross-section above it. With the model form \(\sigma_0[(E-W_n)/\varepsilon_0]^p\), \(\varepsilon_0=1\) eV, the single-carrier rate is

\[
A_n=\sigma_0\int_{W_n}^{\infty}F(E)\left(\frac{E-W_n}{\varepsilon_0}\right)^pdE .
\]

One more vibrational quantum from level \(N\) also frees the hydrogen, at rate \((N+1)u\). The loss rates are thus \(\Gamma_n=A_n+\delta_{nN}(N+1)u\), and the occupations obey

\[
\dot p_n=nu\,p_{n-1}+(n+1)d\,p_{n+1}-(U_n+nd+\Gamma_n)p_n,
\]

with \(p_{-1}=p_{N+1}=0\), \(U_n=(n+1)u\) for \(n<N\), and \(U_N=0\) because that step is already in \(\Gamma_N\).

After the fast modes have decayed, \(p_n=c\,\pi_ne^{-\lambda t}\), with \(\pi_n>0\) and \(\sum\pi_n=1\). Summing over \(n\) cancels every internal step and leaves

\[
\lambda=\sum_{n=0}^{N}\pi_n\Gamma_n .
\]

This is exact within the model, but \(\pi_n\) depends on the losses. If these hardly disturb the ladder, \(\pi_n\simeq P_n\) and

\[
\lambda\simeq R_{\rm tot}=R+P_N(N+1)u,\qquad R=\sum_{n=0}^{N}P_nA_n .
\]

The weighted sum \(R\) is the total only when the ladder exit, and any escape without a carrier, is negligible. If \(A_n\to0\) and no other escape acts, the ladder exit alone remains.

## (c) How large is the error of using \(P_n\)?

**Solution.** Write the master equation as \(\dot p=Mp\) and define \(H=-P^{-1/2}MP^{1/2}\), with \(P\) the diagonal matrix of populations. Its diagonal elements are \(U_n+nd+\Gamma_n\). Its off-diagonal elements are \(-(n+1)\sqrt{ud}\) in both directions, so \(H\) is symmetric, and its lowest eigenvalue is \(\lambda\).

Take the normalized trial vector \(\phi_n=\sqrt{P_n}\). The loss-free part of \(H\) annihilates it, so \((H\phi)_n=\Gamma_n\phi_n\). The variational principle gives

\[
\lambda\le\langle\phi,H\phi\rangle=\sum_nP_n\Gamma_n=R_{\rm tot}.
\]

For a lower bound, let \(\lambda_1\) be the next eigenvalue. Every eigenvalue \(\lambda_k\) satisfies \((\lambda_k-\lambda)(\lambda_k-\lambda_1)\ge0\), hence

\[
\langle H^2\rangle-(\lambda+\lambda_1)R_{\rm tot}+\lambda\lambda_1\ge0 .
\]

Here \(\langle H^2\rangle=\sum P_n\Gamma_n^2=V+R_{\rm tot}^2\), where \(V\) is the variance of \(\Gamma_n\) over \(P_n\). Solving for \(\lambda\) when \(\lambda_1>R_{\rm tot}\),

\[
\lambda\ge R_{\rm tot}-\frac{V}{\lambda_1-R_{\rm tot}} .
\]

Losses only add non-negative diagonal terms, so \(\lambda_1\ge g\), the smallest nonzero decay rate of the loss-free ladder. To bound \(g\), use an eigenvector \(h\) of the transposed loss-free matrix:

\[
-gh_n=U_n(h_{n+1}-h_n)+nd(h_{n-1}-h_n).
\]

Let \(\delta_n=h_{n+1}-h_n\). Subtracting the equation for \(n\) from that for \(n+1\) gives

\[
g\delta_n=[U_n+(n+1)d]\delta_n-U_{n+1}\delta_{n+1}-nd\,\delta_{n-1}.
\]

Choose the \(n\) with the largest \(|\delta_n|\), and the sign of \(h\) so that \(\delta_n>0\). Replacing both neighbours by \(\delta_n\) can only lower the right side, so \(g\ge U_n-U_{n+1}+d\). This equals \(d-u\) for \(n<N-1\) and \(d+Nu\) for \(n=N-1\). Thus \(g\ge d-u\), and

\[
R_{\rm tot}-\frac{V}{d-u-R_{\rm tot}}\le\lambda\le R_{\rm tot},\qquad R_{\rm tot}<d-u .
\]

The sum overestimates the rate because losses deplete the levels. It becomes unreliable when breaking from important levels competes with relaxation.

## (d) Which level contributes most for Maxwellian carriers no colder than the lattice?

**Solution.** Let \(F=(J/\theta^2)Ee^{-E/\theta}\), with \(\theta\ge kT\) the carrier temperature in energy units. Put \(E=W_n+s\):

\[
\int_0^\infty(W_n+s)s^pe^{-(W_n+s)/\theta}ds
=e^{-W_n/\theta}\left[W_np!\,\theta^{p+1}+(p+1)!\,\theta^{p+2}\right].
\]

Therefore, for integer \(p\),

\[
A_n=J\sigma_0\,p!\,\frac{\theta^{p-1}}{\varepsilon_0^p}\,e^{-W_n/\theta}\,[W_n+(p+1)\theta].
\]

Since \(W_n-W_{n+1}=\hbar\omega\), successive terms have the ratio

\[
\frac{P_{n+1}A_{n+1}}{P_nA_n}=x\,\frac{W_{n+1}+(p+1)\theta}{W_n+(p+1)\theta},\qquad x=re^{\hbar\omega/\theta}.
\]

The Maxwellian flux also gives \(S_{\rm up}=e^{-\hbar\omega/\theta}S_{\rm down}\), so

\[
x=\frac{\gamma n_Be^{\hbar\omega/\theta}+S_{\rm down}}{\gamma(n_B+1)+S_{\rm down}} .
\]

Because \(\theta\ge kT\), \(n_Be^{\hbar\omega/\theta}\le n_Be^{\hbar\omega/kT}=n_B+1\), hence \(x\le1\). The other factor is below one. The terms fall with \(n\), and the ground level gives the largest. The excited levels together may still matter when \(x\) is close to one.

## (e) What changes if the carriers have an energy limit?

**Solution.** A limited potential drop restricts carrier energy. Model this by

\[
F(E)=CE\begin{cases}e^{-E/\theta},&E<E_c,\\ e^{-E_c/\theta-(E-E_c)/kT},&E>E_c,\end{cases}
\]

with \(C\) fixed by \(J\). If \(W_n>E_c\), only the tail breaks the bond. The integral of part (d), with \(\theta\) replaced by \(kT\) in the tail, gives

\[
A_n\propto e^{-(W_n-E_c)/kT}\,[W_n+(p+1)kT].
\]

While \(W_{n+1}\) also exceeds \(E_c\), one quantum multiplies \(A_n\) by

\[
e^{\hbar\omega/kT}\,\frac{W_{n+1}+(p+1)kT}{W_n+(p+1)kT},
\]

but costs a factor \(r\) in population. If the product exceeds one, the terms grow with \(n\). Once \(W_n\) drops below \(E_c\), this formula no longer applies. A maximum lies where \(A_{n+1}/A_n\) falls through \(1/r\).

## (f) Evaluate the sum for a silicon interface.

Take \(T=300\) K, \(\hbar\omega=0.25\) eV, \(E_B=2.6\) eV, \(1/\gamma=1\) ns, \(J=10^{26}\) cm\(^{-2}\)s\(^{-1}\), \(\sigma_v=\sigma_0=10^{-19}\) cm\(^2\), \(p=11\), \(\theta=0.3\) eV and \(E_c=2.0\) eV.

**Solution.** There are 11 levels, so \(N=10\). Numerical quadrature gives \(S_{\rm up}=4.30\times10^6\) s\(^{-1}\), while \(S_{\rm down}=\sigma_vJ=10^7\) s\(^{-1}\). With \(n_B=6.31\times10^{-5}\),

\[
r=\frac{6.31\times10^4+4.30\times10^6}{1.00006\times10^9+10^7}=4.32\times10^{-3}.
\]

Quadrature of \(A_n\) then gives:

| \(n\) | \(W_n\) (eV) | \(P_n\) | \(A_n\) (s\(^{-1}\)) | share of \(R\) (%) |
|---|---|---|---|---|
| 0 | 2.60 | 0.996 | 1.23e-16 | 1.3e-5 |
| 1 | 2.35 | 4.31e-3 | 1.78e-12 | 7.9e-4 |
| 2 | 2.10 | 1.86e-5 | 2.56e-8 | 0.05 |
| 3 | 1.85 | 8.05e-8 | 3.61e-4 | 3.0 |
| 4 | 1.60 | 3.48e-10 | 1.29 | 46 |
| 5 | 1.35 | 1.51e-12 | 269 | 42 |
| 6 | 1.10 | 6.51e-15 | 1.17e4 | 7.9 |
| 7 | 0.85 | 2.81e-17 | 2.14e5 | 0.6 |

Levels 8 to 10 add about 0.03%. The sum is

\[
R=9.66\times10^{-10}\ {\rm s^{-1}},\qquad 1/R\simeq33\ {\rm years}.
\]

It is \(7.9\times10^6\) times \(A_0\). From level 0 to 1, the gain in \(A_n\) is \(1.584\times10^4\times2.660/2.910=1.45\times10^4\), and multiplication by \(r\) makes the term grow 63-fold. From level 4 to 5 the gain is only \(269/1.29\simeq209\), below \(1/r=231\), so level 4 gives the largest term.

The ladder exit is \(11uP_{10}=1.1\times10^{-16}\) s\(^{-1}\), negligible here. The bound of part (c) limits the error to \(3.2\times10^{-6}\) of \(R_{\rm tot}\). High-precision diagonalization of \(H\) gives an actual error of \(5.3\times10^{-7}\). This measures only the replacement of \(\pi_n\) by \(P_n\), not the accuracy of the physical model.

For comparison, an uncut Maxwellian with \(\theta=0.1\) eV and the other inputs unchanged has \(x=0.0107\). The first term ratio is \(0.0107\times3.55/3.80=0.010\), and the ground level supplies 99% of the sum.

Changing only \(E_c\) moves the largest term:

| \(E_c\) (eV) | \(R\) (s\(^{-1}\)) | largest term from |
|---|---|---|
| 1.5 | 6.1e-14 | level 6 |
| 2.0 | 9.7e-10 | level 4 |
| 2.5 | 1.2e-5 | level 2 |
| 3.0 | 0.14 | level 0 |

## (g) How far can the example be trusted?

**Solution.** First consider escape without an energetic carrier. Assign each level the activated rate \(\nu e^{-W_n/kT}\), with \(\nu=\omega/2\pi\). The upper bound of part (c) holds for any non-negative losses, so these exits contribute at most \(\sum P_n\nu e^{-W_n/kT}\), apart from the tiny error already found. At \(E_c=2.0\) eV this is 0.3% of \(R\). At 1.5 eV the bound is \(2.2\times10^{-12}\) s\(^{-1}\), above the carrier sum, so \(R\) can no longer be assumed to be the total. The actual escape rate can lie well below this bound, because fast exits drain the upper levels.

For tunnelling, take an inverted parabolic barrier of width \(b=0.2\) nm at its base. At remaining height \(W_n\) the width is \(b\sqrt{W_n/E_B}\), and the semiclassical exponent is

\[
\frac2\hbar\int\sqrt{2m_H(V-E)}\,ds=\frac{\pi b\sqrt{2m_HE_B}}{2\hbar}\,\frac{W_n}{E_B}.
\]

With attempt frequency \(\nu\), the same argument bounds tunnelling by 0.2% of \(R\). This depends strongly on the assumed width: for \(b=0.1\) nm the bound is about 30% of \(R\), and for \(b=0.08\) nm it far exceeds \(R\), so tunnelling could then no longer be ruled out.

Other changes, made one at a time, multiply \(R\) as follows:

- Morse levels with the same first quantum and barrier: 0.16.
- Two-quantum carrier steps with 1% of \(\sigma_v\) and rates between \(n\) and \(n+2\) scaled by \((n+1)(n+2)/2\): 8.3 (2.4 if these rates do not grow with \(n\)).
- Gaussian barrier spread with standard deviation 0.1 eV: 11 for the mean rate.
- Barrier lowering of 0.01 eV, from 5 MV/cm acting on an effective dipole length of 0.02 nm: 1.24.
- Carrier tail at 600 K instead of 300 K: 120, with the ground level now largest, because one quantum then gains less than \(1/r\) in the tail.
- Lattice and tail at 400 K, with \(\gamma\) fixed: 3.2.
- Exponent \(p=4\) with \(\sigma_0\) fixed: 1500, with level 3 now largest.

These factors need not multiply when changes are combined. With barrier disorder, weak bonds break first and the decay is not a single exponential.

The quantum and barrier are rough values for Si–H stretching at a silicon interface. A lifetime near 1 ns is of the order known for hydrogen-covered silicon surfaces, but it can be much shorter inside a solid. If \(r\) were ten times smaller at fixed \(A_n\), the table's terms would add to about \(8\times10^{-14}\) s\(^{-1}\), roughly \(10^4\) times less. The flux would correspond to 16 MA/cm\(^2\) if all carriers moved the same way; with random directions the net current is smaller. It is a high flux, meant for a strongly driven channel, and the cross-sections are chosen values. Real devices also break the assumption of a sharp energy limit with a lattice-temperature tail, since carriers exchange energy with one another; the 600 K case shows the sensitivity. The parabolic band is a further simplification. In the main example, carriers between 1.8 and 2.3 eV supply about 99% of \(R\), and there silicon's bands are far from parabolic. Vibrational heating draws mostly on carriers below 1 eV. As a rough test, replace \(E\) by \(E(1+\alpha E)\), with \(\alpha=0.5\) eV\(^{-1}\), in the squared wave number and in the prefactor of \(F\), keeping \(J\) fixed. The changes in flux and reciprocity nearly cancel in \(S_{\rm up}\), which falls by only 0.5%, while \(R\) rises by a factor of 1.5 because more of the flux lies near 2 eV. This simple correction does not replace the real band structure at such energies. The 33 years are therefore a result for these inputs, not a device lifetime prediction.

Numbers in the example were calculated in double precision.
